# Why dilute hard disks show classical negative magnetoresistance

For electrons of a single speed scattered by hard disks, the Boltzmann equation gives a resistivity that does not depend on a perpendicular magnetic field. Take a dilute classical model gas whose resistivity is 10.0 Ω at zero field. At 10 mT the Boltzmann equation still gives 10.0 Ω, whereas following the collisions correctly gives about 8.8 Ω. Making the disks more dilute at fixed mean free path does not remove the difference. The equation lets an electron forget where it has been, but a magnetic field brings it back there.

## The counter-example

Independent electrons of speed $v$ move in a plane and reflect elastically from fixed disks of radius $a$. The disk centres are placed independently at random, with density $n$. A straight path of length $s$ sweeps a strip of area $2as$, so the mean free path and collision rate are

$$l=\frac{1}{2na},\qquad \nu=\frac vl .$$

With charge $-e$ and field $B$ along the upward normal, the complex velocity $v_x+iv_y$, also written $v$, obeys $\dot v=i\omega v$ between collisions, with $\omega=eB/m$. The orbit has radius $R_c=|v|/\omega$ and period $T=2\pi/\omega$.

**What Boltzmann predicts.** An electron striking a disk with impact parameter $b$ is deflected by $\psi$, where $b=a\cos(\psi/2)$ and $0<\psi<2\pi$. Since $b$ is uniform between $-a$ and $a$, the probability density of $\psi$ is $|db/d\psi|/2a=\tfrac14\sin(\psi/2)$. The sine part of $\langle e^{im\psi}\rangle$ vanishes by the symmetry $\psi\to2\pi-\psi$. With $u=\psi/2$,

$$\langle e^{im\psi}\rangle=\frac12\int_0^\pi\sin u\cos 2mu\,du
=\frac12\left[\frac1{2m+1}-\frac1{2m-1}\right]=-\frac{1}{4m^2-1}.\tag{1}$$

For $m=1$ this is $-1/3$. If collisions occur at rate $\nu$ whatever the past, the mean velocity obeys

$$\frac{d\langle v\rangle}{dt}=i\omega\langle v\rangle-\nu\left(1+\tfrac13\right)\langle v\rangle .$$

The relaxation rate is $4\nu/3$, with or without a field, and the transport path is $3l/4$.

**What the orbits do.** An orbit with $R_c>a$ is free of collisions if no disk centre lies between radii $R_c-a$ and $R_c+a$ about the orbit centre. This annulus has area $4\pi R_ca$, so it is empty with probability $e^{-4\pi nR_ca}$. The electron must start outside all disks, which has probability $e^{-\pi na^2}$. The fraction of allowed electrons that circle freely is therefore

$$e^{-4\pi nR_ca+\pi na^2}\;\longrightarrow\;P=e^{-2\pi R_c/l}\qquad(na^2\to0).\tag{2}$$

The exponent contains the total path $l$, not the transport path.

Let $a=50$ nm and $n=4\times10^{11}$ m⁻², so that $l=25$ µm and $na^2=0.001$. Let the electron density be $n_e=3\times10^{15}$ m⁻² and the momentum $\hbar k_F$, with $k_F=\sqrt{2\pi n_e}=1.373\times10^8$ m⁻¹. At 10 mT, $R_c=\hbar k_F/eB=9.04$ µm and $P=0.103$.

After one turn both descriptions leave 10.3% of the electrons without a collision. After two turns Boltzmann leaves $P^2=1.1\%$, but the true figure is still 10.3%: the second turn covers the same ground, already known to be empty. The Boltzmann fraction tends to zero and the true one does not.

## The correct statement

Let $na^2\to0$ at fixed $l$ and $R_c$. In linear response,

$$\frac{\rho_{xx}(B)}{\rho_{xx}(0)}=\frac{3\Gamma}{4\nu}\,(1-P)\,\frac{\omega^2}{\omega^2+P^2\Gamma^2},\tag{3}$$

$$\Gamma=\nu[1-(1-P)q],\qquad q=-\frac1{2P}\left[1-\frac{1-P}{\sqrt P}\,\mathrm{artanh}\sqrt P\right].\tag{4}$$

The ratio is below 1 for every $B>0$. Freely circling electrons are one cause. The other is that an electron which has collided may return to the same disk, and this changes $\Gamma$.

## Proof

**Resistivity from velocity memory.** For a degenerate gas with density of states $N_F$ at the Fermi energy, the Einstein relation gives the conductivity as $e^2N_F$ times the time integral of the velocity correlation. In two dimensions $n_e=N_Fmv^2/2$. Define

$$C=\frac1{|v|^2}\int_0^\infty\langle v^*(0)v(t)\rangle\,dt .$$

By isotropy, $\langle v^*(0)v(t)\rangle=2\langle v_x(0)v_x(t)\rangle+2i\langle v_x(0)v_y(t)\rangle$. The complex current $j_x+ij_y$ is therefore $(n_ee^2/m)C$ times $E_x+iE_y$. Inverting this relation gives

$$\rho_{xx}=\frac{m}{n_ee^2}\,\mathrm{Re}\frac1C,\qquad
\rho_{xy}=-\frac{m}{n_ee^2}\,\mathrm{Im}\frac1C .$$

The Boltzmann equation has $1/C=4\nu/3-i\omega$: its $\rho_{xx}$ is constant and its $\rho_{xy}$ is $B/(n_ee)$.

The dilute limit is taken at fixed time, before the time integral. Oscillating integrals are given a factor $e^{-st}$, with $s\to0^+$ at the end.

**Which memories survive.** After a collision the electron moves on a new circle. With probability $e^{-\nu T}=P$ it meets no new disk in a full turn, and then it returns to the disk it left. This does not become rare as $a\to0$.

Other memories do. To hit an earlier disk at distance $r<2R_c$, the electron must leave its present disk within an angular window of order $a/\big[r\sqrt{1-r^2/4R_c^2}\,\big]$. Averaged over the length of the flight between the two disks, this is of order $a/\min(l,R_c)$ times a logarithm; in weak fields it is set by $a/l$ and does not vanish as $B\to0$. Two strips of width $2a$ crossing at a finite angle share an area of order $a^2$, against a strip area $4\pi R_ca$. Both effects vanish as $a\to0$ at fixed $l$ and $R_c$, for any fixed number of collisions.

**The deflection repeats.** Let $r$ be the complex position relative to the disk centre. On the orbit,

$$\frac{d}{dt}\mathrm{Im}(r^*v)=\mathrm{Im}(r^*i\omega v)=\omega\,\mathrm{Re}(r^*v)=\frac\omega2\frac{d|r|^2}{dt}.$$

So $\mathrm{Im}(r^*v)-\omega|r|^2/2$ is conserved. Departure and return both have $|r|=a$, hence the same $\mathrm{Im}(r^*v)$. Reflection leaves the tangential velocity unchanged, so it does not alter this quantity either. Each return thus has the same signed impact parameter and the same $\psi$.

**Summing the returns.** The electron makes its $m$-th departure from one disk with probability $P^{m-1}$. Its velocity is then the first incoming velocity times $e^{im\psi}$, because a full turn restores the direction up to an angle of order $a/R_c$. With (1), the sum over departures is

$$q=\sum_{m\ge1}P^{m-1}\langle e^{im\psi}\rangle=-\sum_{m\ge1}\frac{P^{m-1}}{4m^2-1}.\tag{5}$$

For the closed form, set $x=\sqrt P$ and use $\frac1{4m^2-1}=\frac12\left[\frac1{2m-1}-\frac1{2m+1}\right]$. Since $\mathrm{artanh}\,x=\sum_{m\ge1}x^{2m-1}/(2m-1)$,

$$\sum_{m\ge1}\frac{x^{2m}}{4m^2-1}=\frac12\left[x\,\mathrm{artanh}\,x-\frac{\mathrm{artanh}\,x}{x}+1\right]
=\frac12\left[1-\frac{1-x^2}{x}\mathrm{artanh}\,x\right].$$

Dividing by $-P$ gives $q$ in (4).

**One flight, then all flights.** During a turn the electron is still free of a new collision at time $t$ with probability $e^{-\nu t}$. Relative to its starting velocity, one flight contributes

$$F=\int_0^Te^{(i\omega-\nu)t}dt=\frac{1-P}{\nu-i\omega},$$

because $e^{i\omega T}=1$. A new disk is met at time $t$ with density $\nu e^{-\nu t}$ and velocity factor $e^{i\omega t}$, whose integral is $\nu F$. Let $G$ be the whole future integral of the velocity from just before a collision with a new disk, divided by the incoming velocity. Each departure contributes its flight $F$ and, through the next new disk, $\nu FG$. Hence

$$G=qF(1+\nu G)\quad\Rightarrow\quad 1+\nu G=\frac1{1-\nu qF}.$$

A randomly chosen electron circles forever with probability $P$, contributing $P/(s-i\omega)\to iP/\omega$. Otherwise its first flight and what follows contribute $F(1+\nu G)$. Therefore

$$C=\frac{iP}\omega+\frac1{1/F-\nu q}=\frac{iP}\omega+\frac{1-P}{\Gamma-i\omega}.\tag{6}$$

**Inversion.** Over a common denominator, the terms $P\omega$ and $-P\omega$ cancel:

$$C=\frac{iP\Gamma+P\omega+\omega-P\omega}{\omega(\Gamma-i\omega)}=\frac{\omega+iP\Gamma}{\omega(\Gamma-i\omega)},$$

$$\frac1C=\frac{\omega(\Gamma-i\omega)(\omega-iP\Gamma)}{\omega^2+P^2\Gamma^2}
=\frac{(1-P)\Gamma\omega^2-i\omega(\omega^2+P\Gamma^2)}{\omega^2+P^2\Gamma^2}.$$

The real part divided by $4\nu/3$ is (3). The imaginary part gives the Hall resistivity relative to $B/(n_ee)$:

$$\frac{\rho_{xy}}{B/(n_ee)}=\frac{\omega^2+P\Gamma^2}{\omega^2+P^2\Gamma^2}>1 .$$

**The sign.** Put $c_m=1/(4m^2-1)$, which decreases with $m$. From (5),

$$(1-P)|q|=\sum_{m\ge1}c_mP^{m-1}-\sum_{m\ge1}c_mP^m=\frac13-\sum_{m\ge1}(c_m-c_{m+1})P^m<\frac13 .$$

Thus $\Gamma<4\nu/3$. All three factors in (3) are below 1 when $0<P<1$, which completes the proof.

## Weak and strong fields

For small $P$ the last sum gives $\Gamma/\nu=\frac43-\left(\frac13-\frac1{15}\right)P+\dots$, so $3\Gamma/4\nu=1-P/5+\dots$ and

$$\frac{\Delta\rho_{xx}}{\rho_{xx}(0)}\simeq-\frac65P=-\frac65e^{-2\pi\nu/\omega}.$$

Circling supplies $-P$ and returns supply $-P/5$. Every derivative of this exponential vanishes at $B=0$, so the leading effect has no expansion in powers of $B$. Corrections from finite $a/l$ are not included, and they may exceed it where $P$ is very small.

For $\omega\gg\nu$, $1-P\to2\pi\nu/\omega$ and $\Gamma\to\nu$, hence $\rho_{xx}(B)/\rho_{xx}(0)\to3\pi\nu/2\omega$. This law also needs $nR_c^2\gg1$, so that an orbit spans many disk spacings. At still higher fields electrons can be trapped around isolated groups of disks.

## Reading the numbers

The Boltzmann zero-field resistivity is $\hbar k_F/[n_ee^2(3l/4)]=10.03$ Ω. At 10 mT, $\omega/\nu=l/R_c=2.766$ and $q=-0.3405$, so

$$\frac\Gamma\nu=1+0.8968\times0.3405=1.3054 .$$

The factors in (3) are $0.9791$, $0.8968$ and $0.9976$. Their product is $0.876$, and the resistivity is 8.78 Ω. At 5 mT the ratio is 0.987; at 20 mT it is 0.630, or 6.31 Ω. These are values of the dilute-limit formula, with digits kept so that the arithmetic can be followed. Corrections from the finite disk size, here $a/l=0.002$, are not included. They raise the resistivity by about 0.7% at zero field (to about 10.1 Ω) and by a similar amount at 5 mT, change it by about 0.5% or less at 10 mT, and lower it by 2 to 3% at 20 mT.

Keeping $\Gamma=4\nu/3$, which counts circling but ignores returns, gives 0.895 at 10 mT. Returns thus supply 0.019 of the total drop of 0.124.

Circling electrons are not lost carriers. If their term $iP/\omega$ were deleted from (6), the ratio would be $3\Gamma/[4\nu(1-P)]=0.9791/0.8968=1.09$, an increase. They still drift across the electric field and carry Hall current, without dissipation. In strong fields $|C|\simeq1/\omega$, so $\mathrm{Re}(1/C)\simeq\omega^2\,\mathrm{Re}\,C$: fewer colliding electrons mean less longitudinal conductivity and also less longitudinal resistivity. The Hall enhancement is small, 2.1% at 10 mT.

## Trajectories among actual disks

The sum over returns can be avoided by following electrons numerically. The orbit centre $Z=z+iv/\omega$, with $z$ the complex position, moves only at collisions, and $\int v\,dt=\Delta Z-i\Delta v/\omega$. Hence $C=i/\omega+\langle v^*(0)\Delta Z\rangle/|v|^2$. This average was taken over 50 random disk arrangements in a periodic square, with about 300 electrons in each, 40 flights per electron and centre displacements over nine collisions. The disk radius was $l/1000$. The simulated resistivity is divided by the Boltzmann zero-field value; the zero-field resistivity of these disks was not simulated.

| $\omega/\nu$ | simulated ratio | equation (3) | circling only |
|---:|---:|---:|---:|
| 4 | 0.765 ± 0.004 | 0.755 | 0.788 |
| 8 | 0.479 ± 0.003 | 0.488 | 0.541 |

The uncertainties are standard errors from the scatter between arrangements. The simulation agrees with (3) to within 2%, but differs by about 2.7 standard errors each time, with opposite signs. Finite disk size, the periodic square and sampling were not separated as causes in this run. In an unbounded random medium with the same disk radius the ratio at $\omega/\nu=4$ is 0.753 ± 0.003, so the excess in the first row comes from the small square or from sampling, not from the disk size. At $\omega/\nu=8$ the circling-only value is clearly excluded. The fraction of flights ending on the disk just left was 0.210 and 0.458, against $P=0.208$ and $0.456$.

## Where the result applies

An electric field $E$ makes the orbit centre drift at speed $E/B$. A drift $d$ sweeps new area of about $4R_cd$, so a circling electron typically meets a disk when $d\sim1/(4nR_c)=al/(2R_c)$, about 70 nm at 10 mT. Linear response here means a drift much smaller than this during the observation. A steady field applied for longer is outside the result.

A related real system is a high-mobility semiconductor electron gas with etched holes, or antidots. For the dimensions chosen here the classical assumption is not safe. The coordinates of an orbit centre are uncertain on the scale $\sqrt{\hbar/eB}=\sqrt{R_c/k_F}=0.26$ µm at 10 mT, larger than the 50 nm disks, although $k_Fa=6.9$. Since $\omega>\nu$, Landau quantization must also be smeared out thermally: with the GaAs mass $0.067\,m_e$, $\hbar\omega/k_B=0.2$ K at 10 mT and $E_F/k_B=124$ K, so a classical degenerate gas needs a temperature well between the two. The numbers therefore belong to the classical model; they do not predict the resistance of a device with these dimensions. Smooth background disorder also shifts successive turns. If it erased their memory completely and caused no magnetoresistance of its own, the ratio at 10 mT would return from 0.876 to the Boltzmann value of 1.
